# Two Dangling Bonds: Broken Mean-Field Spin Symmetry and the Exact Singlet: a program that tests the result

```python
"""Half-filled Hubbard dimer: two surface dangling bonds with two electrons.

Result under test: the lowest single determinant breaks spin symmetry for
U > 2t, with site moment m = sqrt(1 - 4 t^2/U^2), while the exact ground
state is a singlet at every finite U, with energy (U - sqrt(U^2+16t^2))/2.

t: hopping (eV), U: on-site repulsion (eV), V: intersite repulsion (eV),
m: <n_up - n_down> on site 1, D: operator counting doubly occupied sites,
S2: total spin squared, in units of hbar^2.
Exact results use matrices built from fermion operators.
"""
import numpy as np
from scipy.constants import e, epsilon_0, k, pi
from scipy.optimize import brentq, minimize, minimize_scalar

rng = np.random.default_rng(7)

# Fermion operators; mode order: 1 up, 1 down, 2 up, 2 down
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
c = []
for mode in range(4):
    matrix = np.eye(1)
    for j in range(4):
        factor = parity if j < mode else lower if j == mode else np.eye(2)
        matrix = np.kron(matrix, factor)
    c.append(matrix)
n = [a.T @ a for a in c]
sector = np.where(np.isclose(np.diag(sum(n)), 2))[0]


def restrict(operator):
    """Keep the block with two electrons."""
    return operator[np.ix_(sector, sector)]


hop_half = c[0].T @ c[2] + c[1].T @ c[3]
HOP = restrict(hop_half + hop_half.T)
D = restrict(n[0] @ n[1] + n[2] @ n[3])
N1N2 = restrict((n[0] + n[1]) @ (n[2] + n[3]))
CHARGE = restrict(n[0] + n[1] - n[2] - n[3])
MOMENT = restrict(n[0] - n[1])
s1z, s2z = (n[0] - n[1]) / 2, (n[2] - n[3]) / 2
s1p, s2p = c[0].T @ c[1], c[2].T @ c[3]
S1S2 = restrict(s1z @ s2z + (s1p @ s2p.T + s1p.T @ s2p) / 2)
sz, sp = s1z + s2z, s1p + s2p
S2 = restrict(sp.T @ sp + sz @ sz + sz)

vacuum = np.zeros(16)
vacuum[0] = 1.0
pair = np.array([[(c[i].T @ c[j].T @ vacuum)[sector] for j in range(4)]
                 for i in range(4)])
covalent = (pair[0, 3] - pair[1, 2]) / np.sqrt(2)


def hamiltonian(t, U, V=0.0, asymmetry=0.0, exchange=0.0):
    return (-t * HOP + U * D + V * N1N2 + asymmetry / 2 * CHARGE
            - 2 * exchange * S1S2)


def mean(operator, state):
    return np.real(np.vdot(state, operator @ state))


def orbital(x):
    """Real bonding-type orbital with site polarization x."""
    return np.sqrt(np.maximum([(1 + x) / 2, (1 - x) / 2], 0.0))


def determinant(up, down):
    return sum(up[i] * down[j] * pair[2 * i, 2 * j + 1]
               for i in range(2) for j in range(2))


def lowest_determinant(operator, starts=8):
    """Minimize over all determinants, complex and spin-mixed included."""
    flat = pair.reshape(16, -1)

    def value(p):
        a, b = p[:4] + 1j * p[4:8], p[8:12] + 1j * p[12:]
        state = np.outer(a, b).ravel() @ flat
        return mean(operator, state) / np.vdot(state, state).real

    return min(minimize(value, rng.normal(size=16), method="BFGS",
                        options={"gtol": 1e-7, "maxiter": 300}).fun
               for _ in range(starts))


def self_consistent(t, U, seed=0.05, cycles=1500):
    """Iterate the mean-field equations from a small staggered moment."""
    up = np.array([0.5 + seed, 0.5 - seed])
    down = up[::-1].copy()
    for _ in range(cycles):
        level_up, v_up = np.linalg.eigh([[U * down[0], -t], [-t, U * down[1]]])
        _, v_down = np.linalg.eigh([[U * up[0], -t], [-t, U * up[1]]])
        up, down = v_up[:, 0] ** 2, v_down[:, 0] ** 2
    state = determinant(v_up[:, 0], v_down[:, 0])
    return state, level_up[1] - level_up[0]


def exact_energy(t, U):
    return (U - np.sqrt(U**2 + 16 * t**2)) / 2


def mean_field_energy(t, U):
    return -2 * t * t / U if U > 2 * t else -2 * t + U / 2


def singlet_triplet_gap(h):
    """Lowest triplet minus lowest singlet, separated by a spin penalty."""
    big = 100.0
    singlet = np.linalg.eigvalsh(h + big * S2)[0]
    triplet = np.linalg.eigvalsh(h + big * (2 * np.eye(6) - S2))[0]
    return triplet - singlet


t, U = 0.1, 0.6                     # eV, round model parameters
separation, permittivity = 8.0, 12.0  # angstrom, relative
asymmetry = 0.1                     # eV

# Exact spectrum and spin, from weak to very strong repulsion
for ratio in (0.0, 0.5, 2.0, 6.0, 50.0):
    u = ratio * t
    levels, vectors = np.linalg.eigh(hamiltonian(t, u))
    root = np.sqrt(u**2 + 16 * t**2)
    expected = np.sort([(u - root) / 2, 0, 0, 0, u, (u + root) / 2])
    assert np.allclose(levels, expected, atol=1e-12)
    assert levels[1] - levels[0] > 1e-4
    assert abs(mean(S2, vectors[:, 0])) < 1e-10
    weight = np.dot(covalent, vectors[:, 0]) ** 2
    assert abs(weight - (1 + u / root) / 2) < 1e-10
    assert abs(mean(S1S2, vectors[:, 0]) + 0.75 * weight) < 1e-10

# Energy of a determinant with arbitrary site polarizations
for x, y in rng.uniform(-1, 1, size=(10, 2)):
    energy = mean(hamiltonian(t, U), determinant(orbital(x), orbital(y)))
    formula = (-t * (np.sqrt(1 - x*x) + np.sqrt(1 - y*y))
               + U * (1 + x*y) / 2)
    assert abs(energy - formula) < 1e-12

# Global minimum over all determinants, and the bound on covalent weight
for ratio in (1.0, 1.9, 2.2, 6.0):
    found = lowest_determinant(hamiltonian(t, ratio * t))
    assert abs(found - mean_field_energy(t, ratio * t)) < 1e-6
max_covalent = -lowest_determinant(-np.outer(covalent, covalent))
assert abs(max_covalent - 0.5) < 1e-6


# Stability of the closed-shell solution against a staggered moment
def curvature(u, step=1e-3):
    h = hamiltonian(t, u)
    f = [mean(h, determinant(orbital(x), orbital(-x)))
         for x in (-step, 0.0, step)]
    return (f[0] - 2 * f[1] + f[2]) / step**2


for u in (0.1, 0.3, 0.6):
    assert abs(curvature(u) - (2 * t - u)) < 1e-6
threshold = brentq(curvature, 0.01, 1.0)
assert abs(threshold - 2 * t) < 1e-6

# Self-consistent iteration on both sides of the threshold
sweep = []
for ratio in (1.0, 1.9, 2.1, 3.0, 6.0, 12.0):
    u = ratio * t
    state, gap = self_consistent(t, u)
    m = abs(mean(MOMENT, state))
    m_formula = np.sqrt(max(0.0, 1 - 4 / ratio**2))
    energy = mean(hamiltonian(t, u), state)
    assert abs(m - m_formula) < 1e-6
    assert abs(energy - mean_field_energy(t, u)) < 1e-9
    assert abs(gap - max(u, 2 * t)) < 1e-6
    assert abs(mean(S2, state) - m_formula**2) < 1e-6
    exact = np.linalg.eigvalsh(hamiltonian(t, u))[0]
    sweep.append((ratio, exact, -2 * t + u / 2, energy, m))

# Worked example
H = hamiltonian(t, U)
levels, vectors = np.linalg.eigh(H)
ground = vectors[:, 0]
closed = determinant(orbital(0), orbital(0))
broken, orbital_gap = self_consistent(t, U)
singlet_part = broken - S2 @ broken / 2
singlet_weight = np.dot(singlet_part, singlet_part)
projected = mean(H, singlet_part) / singlet_weight
J = singlet_triplet_gap(H)
assert abs(J + exact_energy(t, U)) < 1e-10
assert abs(projected + 4 * t*t * U / (U*U + 4 * t*t)) < 1e-9
assert abs(1 - singlet_weight - (1 - 4 * t*t / U**2) / 2) < 1e-9
assert abs(mean(MOMENT, ground)) < 1e-10
assert levels[0] < projected < mean(H, broken) < mean(H, closed)

# Intersite repulsion of point charges in the surface plane of a dielectric
screening = (1 + permittivity) / 2
V = e / (4 * pi * epsilon_0 * screening * separation * 1e-10)
H_V = hamiltonian(t, U, V=V)
assert np.allclose(np.linalg.eigvalsh(H_V),
                   V + np.linalg.eigvalsh(hamiltonian(t, U - V)))
assert abs(lowest_determinant(H_V) - V - mean_field_energy(t, U - V)) < 1e-6
m_V = minimize_scalar(
    lambda x: mean(H_V, determinant(orbital(x), orbital(-x))),
    bounds=(0, 1), method="bounded", options={"xatol": 1e-9}).x
assert abs(m_V - np.sqrt(1 - 4 * t*t / (U - V)**2)) < 1e-5
J_V = singlet_triplet_gap(H_V)


# Buckling: relaxation gain proportional to the squared mean charge transfer.
# Only single determinants are compared; the exact singlet lies below the
# broken determinant, so the threshold over all states is higher.
def relaxed_energy(x, y, relaxation):
    state = determinant(orbital(x), orbital(y))
    return mean(H, state) - relaxation * (mean(CHARGE, state) / 2) ** 2


def charge_branch(relaxation):
    return minimize_scalar(
        lambda a: relaxed_energy(np.cos(a), np.cos(a), relaxation),
        bounds=(0, pi / 2), method="bounded", options={"xatol": 1e-9}).fun


critical_relaxation = brentq(
    lambda r: charge_branch(r) - mean(H, broken), 0.7 * U, 1.5 * U)
assert abs(critical_relaxation - U) < 1e-6
grid = np.cos(np.linspace(0, pi, 41))
below = min(relaxed_energy(x, y, 0.9 * U) for x in grid for y in grid)
above = min(relaxed_energy(x, y, 1.1 * U) for x in grid for y in grid)
assert below > mean(H, broken) - 1e-9
assert above < mean(H, broken) - 1e-3

# Fixed asymmetry: the triplet stays at zero, the singlet goes down
H_asym = hamiltonian(t, U, asymmetry=asymmetry)
J_asym = singlet_triplet_gap(H_asym)
assert np.sum(np.abs(np.linalg.eigvalsh(H_asym)) < 1e-10) == 3
assert J_asym > J

# Strength of a bare ferromagnetic spin term that would make the triplet lowest.
# A real direct exchange integral also brings density and pair-hopping terms,
# which lower the crossing.
critical_exchange = brentq(
    lambda K: singlet_triplet_gap(hamiltonian(t, U, exchange=K)), 0, 0.5)
assert abs(critical_exchange - (np.sqrt(U*U + 4 * t*t) - U)) < 1e-8


def triplet_population(temperature):
    boltzmann = np.exp(-(levels - levels[0]) * e / (k * temperature))
    spin = np.array([mean(S2, vectors[:, i]) for i in range(6)])
    return np.dot(boltzmann, spin) / (2 * boltzmann.sum())


print(f"hopping t = {t:.3f} eV")
print(f"on-site repulsion U = {U:.3f} eV")
print(f"ratio U/t = {U / t:.2f}")
print(f"threshold U from curvature = {threshold:.4f} eV")
print(f"closed-shell curvature at U = {curvature(U):.4f} eV")
print(f"exact singlet energy = {levels[0]:.5f} eV")
print(f"closed-shell determinant energy = {mean(H, closed):.5f} eV")
print(f"broken-symmetry energy = {mean(H, broken):.5f} eV")
print(f"spin-projected energy = {projected:.5f} eV")
print(f"broken-symmetry site moment m = {abs(mean(MOMENT, broken)):.4f}")
print(f"exact site moment = {abs(mean(MOMENT, ground)):.4f}")
print(f"broken-symmetry S2 = {mean(S2, broken):.4f} hbar^2")
print(f"exact S2 = {abs(mean(S2, ground)):.4f} hbar^2")
print(f"triplet weight in broken state = {1 - singlet_weight:.4f}")
print(f"broken-symmetry orbital gap = {orbital_gap:.4f} eV")
print(f"exact covalent weight = {np.dot(covalent, ground)**2:.4f}")
print(f"largest covalent weight of a determinant = {max_covalent:.4f}")
print(f"exact S1.S2 = {mean(S1S2, ground):.4f} hbar^2")
print(f"exact double occupancy <D> = {mean(D, ground):.4f}")
print(f"broken-symmetry double occupancy <D> = {mean(D, broken):.4f}")
print(f"singlet-triplet gap J = {J:.5f} eV")
print(f"singlet-triplet gap J/kB = {J * e / k:.0f} K")
print("sweep: U/t, exact, closed-shell, mean-field (eV), moment m")
for ratio, exact, restricted, energy, m in sweep:
    print(f"{ratio:5.1f} {exact:9.5f} {restricted:9.5f} {energy:9.5f} {m:7.4f}")
print(f"separation = {separation:.1f} angstrom")
print(f"substrate relative permittivity = {permittivity:.1f}")
print(f"surface screening factor = {screening:.2f}")
print(f"intersite repulsion V = {V:.4f} eV")
print(f"effective repulsion U-V = {U - V:.4f} eV")
print(f"site moment with V = {m_V:.4f}")
print(f"singlet-triplet gap with V = {J_V:.5f} eV")
print(f"mean-field critical relaxation energy = {critical_relaxation:.4f} eV")
print(f"site asymmetry = {asymmetry:.3f} eV")
print(f"singlet-triplet gap with asymmetry = {J_asym:.5f} eV")
print(f"critical spin-only exchange K = {critical_exchange:.5f} eV")
for temperature in (300, 500):
    print(f"thermal energy at {temperature} K = {k*temperature/e:.5f} eV")
    print(f"triplet population without V at {temperature} K = "
          f"{triplet_population(temperature):.4f}")
print("all assertions hold")
```

Printed output:

```
hopping t = 0.100 eV
on-site repulsion U = 0.600 eV
ratio U/t = 6.00
threshold U from curvature = 0.2000 eV
closed-shell curvature at U = -0.4000 eV
exact singlet energy = -0.06056 eV
closed-shell determinant energy = 0.10000 eV
broken-symmetry energy = -0.03333 eV
spin-projected energy = -0.06000 eV
broken-symmetry site moment m = 0.9428
exact site moment = 0.0000
broken-symmetry S2 = 0.8889 hbar^2
exact S2 = 0.0000 hbar^2
triplet weight in broken state = 0.4444
broken-symmetry orbital gap = 0.6000 eV
exact covalent weight = 0.9160
largest covalent weight of a determinant = 0.5000
exact S1.S2 = -0.6870 hbar^2
exact double occupancy <D> = 0.0840
broken-symmetry double occupancy <D> = 0.0556
singlet-triplet gap J = 0.06056 eV
singlet-triplet gap J/kB = 703 K
sweep: U/t, exact, closed-shell, mean-field (eV), moment m
  1.0  -0.15616  -0.15000  -0.15000  0.0000
  1.9  -0.12642  -0.10500  -0.10500  0.0000
  2.1  -0.12089  -0.09500  -0.09524  0.3049
  3.0  -0.10000  -0.05000  -0.06667  0.7454
  6.0  -0.06056   0.10000  -0.03333  0.9428
 12.0  -0.03246   0.40000  -0.01667  0.9860
separation = 8.0 angstrom
substrate relative permittivity = 12.0
surface screening factor = 6.50
intersite repulsion V = 0.2769 eV
effective repulsion U-V = 0.3231 eV
site moment with V = 0.7854
singlet-triplet gap with V = 0.09555 eV
mean-field critical relaxation energy = 0.6000 eV
site asymmetry = 0.100 eV
singlet-triplet gap with asymmetry = 0.06185 eV
critical spin-only exchange K = 0.03246 eV
thermal energy at 300 K = 0.02585 eV
triplet population without V at 300 K = 0.2238
thermal energy at 500 K = 0.04309 eV
triplet population without V at 500 K = 0.4239
all assertions hold
```
